# Energy exchange with a thermal gas under an inverse-fourth-power potential: a program that tests the result

```python
"""
Result under test: for elastic collisions with V(r) = C/r^4 in a gas at rest,
    dE/dt = -(2 m1 m2 / M^2) n kappa (E - 3kT/2),   kappa = g sigma_m = const.
m1, m2: projectile and gas-atom masses, M = m1 + m2, mu = m1 m2 / M
n: gas density; g: relative speed; sigma_m: momentum-transfer cross-section
a = (|C| / relative energy)^(1/4): collision length; beta = b/a: scaled
impact parameter; A = integral of (1 - cos theta) beta d(beta), so that
kappa = 2 pi A sqrt(2|C|/mu).  sign = +1 repulsion, -1 attraction.
Attractive orbits that reach the centre are reflected by a vanishing core.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipkm1

rng = np.random.default_rng(12)
eV, kB = sc.e, sc.k

# Round model parameters
m1, m2 = 30 * sc.atomic_mass, 40 * sc.atomic_mass
M = m1 + m2
mu = m1 * m2 / M
T = 300.0
pressure_mTorr = 10.0
pol_volume_nm3 = 0.002
core_nm = 0.25
c6_eVnm6 = 5e-5
field = 10.0                       # V/m
n = pressure_mTorr * 1e-3 * sc.torr / (kB * T)
C_abs = pol_volume_nm3 * 1e-27 * eV**2 / (8 * np.pi * sc.epsilon_0)
C_nm = C_abs / eV * 1e36           # eV nm^4
kT = kB * T / eV                   # eV
E_bal = 1.5 * kT
gas_std = np.sqrt(kB * T / m2)


def deflection(beta2, sign):
    """Deflection angle from complete elliptic integrals."""
    beta2 = np.asarray(beta2, dtype=float)
    beta = np.sqrt(beta2)
    if sign > 0:
        root = np.sqrt(beta2**2 + 4)
        complement = (root + beta2) / (2 * root)
        return np.pi - 2 * beta * ellipkm1(complement) / np.sqrt(root)
    s = np.arccosh(np.maximum(beta2 / 2, 1 + 1e-15))
    flyby = np.exp(-s / 2) * ellipkm1(-np.expm1(-2 * s))
    captured = ellipkm1(np.clip((2 - beta2) / 4, 1e-17, 1))
    return np.pi - 2 * beta * np.where(beta2 > 2, flyby, captured)


def angular_number(sign):
    """A, with substitutions that resolve the orbiting singularity."""
    def above(y, start):
        x = np.exp(y)
        return 0.5 * x * (1 - np.cos(deflection(start + x, sign)))
    if sign > 0:
        return quad(above, -30, 7, args=(0.0,), limit=300)[0]
    def below(t):
        x = np.exp(-t)
        return x * (1 - np.cos(deflection(2 - 2 * x, sign)))
    return (quad(below, 0, 28, limit=300)[0]
            + quad(above, -25, 7, args=(2.0,), limit=300)[0])


A = {s: angular_number(s) for s in (1, -1)}
kappa = {s: 2 * np.pi * A[s] * np.sqrt(2 * C_abs / mu) for s in (1, -1)}
slope = {s: 2 * mu / M * n * kappa[s] for s in (1, -1)}
tau = 1 / slope[-1]


# Test: Newtonian trajectories against the deflection formula.
# Scaled units: relative energy 1, reduced mass 2, speed 1, a = 1.
def newton(t, y, sign):
    r2 = y[0]**2 + y[1]**2
    return [y[2], y[3], 2 * sign * y[0] / r2**3, 2 * sign * y[1] / r2**3]


for sign, beta in ((1, 0.7), (1, 1.5), (-1, 1.6), (-1, 2.2)):
    path = solve_ivp(newton, (0, 80), [-40, beta, 1, 0], args=(sign,),
                     method="DOP853", rtol=1e-10, atol=1e-12)
    vx, vy = path.y[2:, -1]
    assert abs(vx / np.hypot(vx, vy)
               - np.cos(deflection(beta**2, sign))) < 1e-3


def reached_core(t, y, sign):
    return np.hypot(y[0], y[1]) - 0.05


reached_core.terminal = True
for beta in (0.5, 1.0, 1.3):
    path = solve_ivp(newton, (0, 80), [-40, beta, 1, 0], args=(-1,),
                     events=reached_core, method="DOP853",
                     rtol=1e-10, atol=1e-12)
    assert path.status == 1
    swept = np.pi - np.arctan2(path.y[1, -1], path.y[0, -1])
    expected = (np.pi - deflection(beta**2, -1)) / 2 - beta * 0.05
    assert abs(np.exp(1j * swept) - np.exp(1j * expected)) < 2e-3


def cross_section(E_rel, c4, c6=0.0, core=None):
    """sigma_m in nm^2 for V = -c4/r^4 - c6/r^6 and a hard core,
    by direct radial quadrature (eV, nm)."""
    a = (abs(c4) / E_rel)**0.25
    core = 1e-3 * a if core is None else core
    b2_max = (4 * a + 2 * core)**2
    b2 = (np.arange(3000) + 0.5) / 3000 * b2_max
    p, q = c4 / E_rel, c6 / E_rel

    def radial(w, bb):
        return 1 - bb * w + p * w**2 + q * w**3
    top = b2 / (p + np.sqrt(p * p + 3 * q * b2)) if p > 0 else 1 / b2
    turns = radial(top, b2) < 0
    low, high = np.zeros_like(b2), top.copy()
    for _ in range(60):
        mid = (low + high) / 2
        positive = radial(mid, b2) > 0
        low, high = np.where(positive, mid, low), np.where(positive, high, mid)
    w0 = (low + high) / 2
    turns &= w0 * core**2 < 1
    x, wt = np.polynomial.legendre.leggauss(120)
    sweep = np.empty_like(b2)
    phi = (x + 1) * np.pi / 4
    r0, bb = w0[turns, None], b2[turns, None]
    w = r0 * np.sin(phi)**2
    rest = bb - p * (r0 + w) - q * (r0**2 + r0 * w + w**2)
    sweep[turns] = (wt * np.pi / 4 / np.sqrt(np.maximum(rest, 1e-14))).sum(1)
    end = np.arctan(a / core)
    phi = (x + 1) * end / 2
    w = (np.tan(phi) / a)**2
    val = np.maximum(radial(w, b2[~turns, None]), 1e-14)
    sweep[~turns] = (wt * end / 2 / (a * np.cos(phi)**2) / np.sqrt(val)).sum(1)
    theta = np.pi - 2 * np.sqrt(b2) * sweep
    return np.pi * b2_max * np.mean(1 - np.cos(theta))


# Test: g sigma_m is constant and equals kappa; 1 % covers the midpoint
# rule across the rapid oscillations near the orbiting impact parameter.
direct = {}
for sign in (1, -1):
    for E_rel in (0.005, 0.5):
        g = np.sqrt(2 * E_rel * eV / mu)
        value = g * cross_section(E_rel, -sign * C_nm) * 1e-18
        direct[sign, E_rel] = value
        assert abs(value / kappa[sign] - 1) < 0.01


def after_collision(v, u, theta, phi):
    """Projectile velocity after rotating the relative velocity."""
    g = v - u
    speed = np.linalg.norm(g, axis=-1, keepdims=True)
    e0 = g / speed
    e1 = np.cross(e0, np.array([0.31, 0.52, 0.83]))
    e1 /= np.linalg.norm(e1, axis=-1, keepdims=True)
    e2 = np.cross(e0, e1)
    g_new = speed * (np.cos(theta) * e0 + np.sin(theta)
                     * (np.cos(phi) * e1 + np.sin(phi) * e2))
    return (m1 * v + m2 * u + m2 * g_new) / M


def explicit_rate(E, sign, gas, weights):
    """dE/dt in eV/s from explicit energy changes of all collisions."""
    v = np.sqrt(2 * E * eV / m1) * np.array([0.6, 0.0, 0.8])
    beta2 = (np.arange(3000) + 0.5) / 3000 * 16
    theta = deflection(beta2, sign)[None, :, None, None]
    phi = (np.arange(4) * np.pi / 2)[None, None, :, None]
    v_new = after_collision(v, gas[:, None, None, :], theta, phi)
    change = 0.5 * m1 * ((v_new**2).sum(-1) - v @ v)
    g = np.linalg.norm(v - gas, axis=1)
    area = np.pi * 16 * np.sqrt(C_abs / (0.5 * mu * g**2))
    return n * np.sum(weights * g * area * change.mean((1, 2))) / eV


# Test: the energy law for a Maxwellian gas and for six equal-speed beams
# that share only its zero mean velocity and isotropic second moments.
x, w = np.polynomial.hermite_e.hermegauss(4)
w = w / w.sum()
gx, gy, gz = np.meshgrid(x, x, x, indexing="ij")
maxwell = gas_std * np.stack([gx, gy, gz], -1).reshape(-1, 3)
maxwell_w = np.einsum("i,j,k->ijk", w, w, w).ravel()
beams = np.sqrt(3) * gas_std * np.vstack([np.eye(3), -np.eye(3)])
worst = 0.0
for sign in (1, -1):
    for gas, weights in ((maxwell, maxwell_w), (beams, np.full(6, 1 / 6))):
        for ratio in (0.2, 1.5, 5.0):
            found = explicit_rate(ratio * kT, sign, gas, weights)
            law = -slope[sign] * (ratio * kT - E_bal)
            error = abs(found - law) / (slope[sign] * max(ratio * kT, E_bal))
            worst = max(worst, error)
            assert error < 0.01
            if ratio < 1:
                assert found > 0
            if ratio > 2:
                assert found < 0


# Monte Carlo; collisions beyond beta^2 = 9 carry under 0.1 % of A.
collision_rate = n * np.pi * 9 * np.sqrt(2 * C_abs / mu)


def random_collision(v):
    size = len(v)
    u = gas_std * rng.standard_normal((size, 3))
    theta = deflection(9 * rng.random(size), -1)[:, None]
    return after_collision(v, u, theta, 2 * np.pi * rng.random((size, 1)))


def mean_energy(v):
    return 0.5 * m1 * np.mean((v**2).sum(1)) / eV


def relaxed(E0, t):
    return E_bal + (E0 - E_bal) * np.exp(-t / tau)


# Test: exponential relaxation of the ensemble mean from both sides
simulated = {}
for E0 in (0.01, 0.1):
    v = np.zeros((100000, 3))
    v[:, 0] = np.sqrt(2 * E0 * eV / m1)
    counts = rng.poisson(collision_rate * tau, len(v))
    for k in range(counts.max()):
        active = counts > k
        v[active] = random_collision(v[active])
    simulated[E0] = mean_energy(v)
    assert abs(simulated[E0] / relaxed(E0, tau) - 1) < 0.015

# Test: drift and steady mean energy in a uniform field
drift = eV * field / (mu * n * kappa[-1])
E_field = E_bal + 0.5 * M * drift**2 / eV
v = np.sqrt(kB * T / m1) * rng.standard_normal((50000, 3))
drifts, energies = [], []
for k in range(100):
    v[:, 0] += eV * field / m1 * rng.exponential(1 / collision_rate, len(v))
    if k >= 70:
        drifts.append(v[:, 0].mean())
        energies.append(mean_energy(v))
    v = random_collision(v)
drift_mc, E_field_mc = np.mean(drifts), np.mean(energies)
assert abs(drift_mc / drift - 1) < 0.02
assert abs(E_field_mc / E_field - 1) < 0.015


def mean_rate(E, g_sigma):
    """dE/dt in eV/s for any g sigma_m(g), Maxwellian gas."""
    v = np.sqrt(2 * E * eV / m1)
    x, wx = np.polynomial.legendre.leggauss(120)
    c, wc = np.polynomial.legendre.leggauss(60)
    u = ((x + 1) * 3.75 * gas_std)[:, None]
    weight = wx[:, None] * u**2 * np.exp(-u**2 / (2 * gas_std**2)) * wc
    weight /= weight.sum()
    g = np.sqrt(v * v + u * u - 2 * v * u * c)
    V_dot_g = (m1 * v * v - m2 * u * u + (m2 - m1) * v * u * c) / M
    return -n * mu * np.sum(weight * g_sigma(g) * V_dot_g) / eV


# Test: hard spheres do not share the balance energy 3kT/2
hard_balance = brentq(lambda E: mean_rate(E, lambda g: 1e-18 * g),
                      0.5 * kT, 5 * kT)
assert hard_balance > 1.55 * kT

# Neglected short-range forces: hard core, then core plus r^-6 attraction
E_grid = np.logspace(-4.5, 0.5, 26)
g_grid = np.sqrt(2 * E_grid * eV / mu)
modified = {}
for label, c6 in (("core", 0.0), ("core + r^-6", c6_eVnm6)):
    table = g_grid * 1e-18 * np.array(
        [cross_section(E, C_nm, c6, core_nm) for E in E_grid])

    def g_sigma(g, table=table):
        return np.interp(np.log(g), np.log(g_grid), table)
    zero = brentq(lambda E: mean_rate(E, g_sigma), 0.3 * kT, 5 * kT)
    changes = [100 * (mean_rate(E, g_sigma) / (-slope[-1] * (E - E_bal)) - 1)
               for E in (0.01, 0.1)]
    modified[label] = (zero, changes)

a_th = (C_nm / E_bal)**0.25
b_capture = np.sqrt(2) * a_th
waves = np.sqrt(2 * mu * E_bal * eV) * b_capture * 1e-9 / sc.hbar

print(f"Projectile mass, gas-atom mass: {m1/sc.atomic_mass:.0f}, "
      f"{m2/sc.atomic_mass:.0f} u")
print(f"Gas temperature: {T:.0f} K; pressure: {pressure_mTorr:.0f} mTorr")
print(f"Polarizability volume: {pol_volume_nm3:.3f} nm^3")
print(f"Reduced mass: {mu/sc.atomic_mass:.3f} u")
print(f"Gas density n: {n:.4e} m^-3")
print(f"Strength |C| (attraction): {C_nm:.4e} eV nm^4")
print(f"A, repulsion: {A[1]:.4f} (pure number)")
print(f"A, attraction: {A[-1]:.4f} (pure number)")
print(f"kappa, attraction: {kappa[-1]:.4e} m^3/s")
for E_rel in (0.005, 0.5):
    print(f"g sigma_m by quadrature at {E_rel} eV, attraction: "
          f"{direct[-1, E_rel]:.4e} m^3/s")
print(f"n kappa: {n*kappa[-1]:.4e} s^-1")
print(f"Energy factor 2 m1 m2/M^2: {2*mu/M:.4f} (pure number)")
print(f"Relaxation time tau: {tau*1e6:.3f} us")
print(f"kT: {kT*1e3:.3f} meV; balance energy 3kT/2: {E_bal*1e3:.3f} meV")
print(f"Largest scaled error of explicit collision sums: {worst:.1e}")
print(f"Mean dE/dt at rest: {slope[-1]*E_bal*1e-3:+.3f} meV/us")
for E in (0.01, 0.1):
    rate = -slope[-1] * (E - E_bal)
    speed = np.sqrt(2 * E * eV / m1)
    print(f"E = {E} eV: speed {speed:.1f} m/s, mean dE/dt "
          f"{rate*1e-3:+.3f} meV/us")
    print(f"  mean dE/dt divided by speed: {rate/speed*10:+.2f} meV/cm")
    print(f"  mean energy after 10 us: {relaxed(E, 1e-5)*1e3:.2f} meV")
    print(f"  mean energy after tau: law {relaxed(E, tau)*1e3:.2f}, "
          f"Monte Carlo {simulated[E]*1e3:.2f} meV")
print(f"Hard-sphere balance energy: {hard_balance/kT:.3f} kT")
print(f"Rough core radius: {core_nm:.2f} nm; r^-6 strength: "
      f"{c6_eVnm6:.1e} eV nm^6")
for label, (zero, changes) in modified.items():
    print(f"With {label}: balance energy {zero*1e3:.2f} meV")
    print(f"  rate change at 0.01 eV: {changes[0]:+.1f} %, "
          f"at 0.1 eV: {changes[1]:+.1f} %")
print(f"Length a at relative energy 3kT/2: {a_th:.3f} nm")
print(f"Capture impact parameter there: {b_capture:.3f} nm")
print(f"Partial waves up to capture: {waves:.0f} (pure number)")
print(f"Relative energy where a equals core radius: "
      f"{C_nm/core_nm**4:.3f} eV")
print(f"Stray field: {field/100:.2f} V/cm; drift speed: law {drift:.1f}, "
      f"Monte Carlo {drift_mc:.1f} m/s")
print(f"Steady mean energy in field: law {E_field*1e3:.2f}, "
      f"Monte Carlo {E_field_mc*1e3:.2f} meV")
print("no test failed")
```

Running it gives:

```
Projectile mass, gas-atom mass: 30, 40 u
Gas temperature: 300 K; pressure: 10 mTorr
Polarizability volume: 0.002 nm^3
Reduced mass: 17.143 u
Gas density n: 3.2188e+20 m^-3
Strength |C| (attraction): 1.4400e-03 eV nm^4
A, repulsion: 0.5967 (pure number)
A, attraction: 1.1052 (pure number)
kappa, attraction: 8.8411e-16 m^3/s
g sigma_m by quadrature at 0.005 eV, attraction: 8.8263e-16 m^3/s
g sigma_m by quadrature at 0.5 eV, attraction: 8.8263e-16 m^3/s
n kappa: 2.8458e+05 s^-1
Energy factor 2 m1 m2/M^2: 0.4898 (pure number)
Relaxation time tau: 7.174 us
kT: 25.852 meV; balance energy 3kT/2: 38.778 meV
Largest scaled error of explicit collision sums: 2.8e-04
Mean dE/dt at rest: +5.405 meV/us
E = 0.01 eV: speed 253.6 m/s, mean dE/dt +4.011 meV/us
  mean dE/dt divided by speed: +158.16 meV/cm
  mean energy after 10 us: 31.64 meV
  mean energy after tau: law 28.19, Monte Carlo 28.13 meV
E = 0.1 eV: speed 802.0 m/s, mean dE/dt -8.534 meV/us
  mean dE/dt divided by speed: -106.40 meV/cm
  mean energy after 10 us: 53.97 meV
  mean energy after tau: law 61.30, Monte Carlo 61.17 meV
Hard-sphere balance energy: 1.753 kT
Rough core radius: 0.25 nm; r^-6 strength: 5.0e-05 eV nm^6
With core: balance energy 38.49 meV
  rate change at 0.01 eV: -9.8 %, at 0.1 eV: -10.9 %
With core + r^-6: balance energy 38.80 meV
  rate change at 0.01 eV: -6.4 %, at 0.1 eV: -6.4 %
Length a at relative energy 3kT/2: 0.439 nm
Capture impact parameter there: 0.621 nm
Partial waves up to capture: 111 (pure number)
Relative energy where a equals core radius: 0.369 eV
Stray field: 0.10 V/cm; drift speed: law 197.8, Monte Carlo 196.5 m/s
Steady mean energy in field: law 52.97, Monte Carlo 52.67 meV
no test failed
```
